**Linear oxide taper for a constant vertical gradient in a depleted mesa**

The program tests the law $t(y)=t_0+sy$ with $s=\varepsilon_{ox}F/(qNa+Q)$. Here $t$ is the horizontal oxide thickness, $F$ the vertical potential gradient, $N$ the donor density, $a$ the mesa half-width and $Q$ a wall sheet charge. A two-dimensional finite-volume Poisson solver receives only geometry, charges and contact voltages. For four long mesas, it asserts that the interior gradient and oxide field agree with the derived values within 1%, and the axis-to-wall drop within 2%. For a 6 µm device, it asserts that the mid-region gradient stays within 20% of the target, that a uniform oxide gives more than twice the relative spread and a higher peak, and that 10% doping errors shift the gradient between the two ends. It also asserts that the rough ionization integral on the tapered device's axis is below 1. The output shows a largest mid-region error of 4.2% for the taper, and a spread of 3.3% against 78.7% for the uniform oxide. Near the source contact the gradient remains well above its design value.

## Check in Python

```python
"""Linearly tapered trench oxide for a constant vertical drift gradient.

Result under test: a depleted mesa (half-width a, donor density N) between
grounded plates has vertical potential gradient F when the horizontal oxide
thickness is t(y) = t0 + s*y, with s = eps_ox*F/(q*N*a + Q).
Q is an optional sheet charge on the mesa wall; y runs from source to drain.
The potential on the axis is then phi0 + F*y, where
phi0 = q*N*a^2/(2*eps_lateral) + (q*N*a + Q)*t0/eps_ox.

Internal units: um and V. Charges are divided by the vacuum permittivity, so
rho = q*N/eps0 is in V/um^2 and a sheet charge is in V/um.
The solver knows only geometry, charges and contact voltages. Mesa nodes that
would rise above the drain voltage are held there by electrons.
"""
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import spsolve
from scipy import constants as const

# Rounded model parameters, rough regime of a 4H-SiC trench device
DONORS_CM3 = 1.0e17
HALF_MESA = 0.5
TOP_OXIDE = 0.1
LENGTH = 6.0
GRADIENT = 100.0          # V/um, equal to 1 MV/cm
EPS_LATERAL, EPS_VERTICAL, EPS_OXIDE = 9.7, 10.0, 3.9
HALF_PLATE = 0.3          # half-width of the plate at its lower end
WALL_CHARGE_CM2 = 5.0e11
NY, N_MESA, N_TOP = 80, 16, 4

RHO = const.e * DONORS_CM3 * 1e6 / const.epsilon_0 * 1e-12
WALL_SHEET = const.e * WALL_CHARGE_CM2 * 1e4 / const.epsilon_0 * 1e-6


def design(gradient, length, sheet=0.0):
    """Derived slope, axis offset and matching drain voltage."""
    flux = RHO * HALF_MESA + sheet
    slope = EPS_OXIDE * gradient / flux
    offset = RHO * HALF_MESA**2 / (2 * EPS_LATERAL) + flux * TOP_OXIDE / EPS_OXIDE
    return slope, offset, offset + gradient * length


def half_cells(values):
    """Share each cell value equally between its two end nodes."""
    return 0.5 * (np.append(values, 0.0) + np.append(0.0, values))


def solve_cell(length, slope, drain_v, rho=RHO, sheet=0.0,
               eps_vertical=EPS_VERTICAL, uniform=False, device=True):
    """Finite-volume Poisson solution on half a cell, mirror planes at the sides.

    device=True: n+ drain below the drift region, with the plate running on
    beside it and ending above a bottom oxide. device=False: the lower end is
    a boundary with a linear potential ramp across the oxide.
    """
    hy = length / NY
    t_end = TOP_OXIDE + slope * length
    x = np.concatenate([
        np.linspace(0, HALF_MESA, N_MESA + 1),
        HALF_MESA + np.linspace(0, TOP_OXIDE, N_TOP + 1)[1:],
        HALF_MESA + TOP_OXIDE + slope * hy * np.arange(1, NY + 1)])
    tail = below = 0
    if device:
        x = np.append(x, x[-1] + HALF_PLATE * np.arange(1, 4) / 3)
        tail = NY // 4
        below = int(np.ceil(t_end / hy))
    nx, rows = x.size, NY + tail + below + 1
    dx = np.diff(x)
    in_mesa = np.arange(nx - 1) < N_MESA
    eps_x = np.where(in_mesa, EPS_LATERAL, EPS_OXIDE)
    eps_y = np.where(in_mesa, eps_vertical, EPS_OXIDE)
    diff_x = sp.diags([-np.ones(nx - 1), np.ones(nx - 1)], [0, 1],
                      shape=(nx - 1, nx))
    diff_y = sp.diags([-np.ones(rows - 1), np.ones(rows - 1)], [0, 1],
                      shape=(rows - 1, rows))
    lateral = diff_x.T @ sp.diags(eps_x * hy / dx) @ diff_x
    vertical = diff_y.T @ diff_y
    matrix = (sp.kron(lateral, sp.identity(rows))
              + sp.kron(sp.diags(half_cells(eps_y * dx) / hy), vertical)).tocsr()
    load = np.outer(half_cells(in_mesa * dx) * rho * hy, np.ones(rows))
    load[N_MESA] += sheet * hy
    load = load.ravel()

    i, j = np.indices((nx, rows))
    edge = N_MESA + N_TOP + (NY if uniform else np.minimum(j, NY))
    fixed = ((j <= NY + tail) & (i >= edge)) | (j == 0)
    value = np.zeros((nx, rows))
    if device:
        drain = ((i <= N_MESA) & (j >= NY)) | (j == rows - 1)
        value[drain] = drain_v
    else:
        drain = j == NY
        value[:, -1] = drain_v * np.clip(1 - (x - HALF_MESA) / t_end, 0, 1)
    fixed |= drain
    mesa = (i <= N_MESA) & ~fixed
    electrons = np.zeros_like(fixed)
    for _ in range(80):
        known = (fixed | electrons).ravel()
        free = ~known
        phi = np.where(electrons, drain_v, value).ravel()
        part = matrix[free]
        phi[free] = spsolve(part[:, free].tocsc(),
                            load[free] - part[:, known] @ phi[known])
        added_charge = (matrix @ phi - load).reshape(nx, rows)
        grid = phi.reshape(nx, rows)
        update = mesa & ((grid > drain_v + 1e-6)
                         | (electrons & (added_charge < 0)))
        if np.array_equal(update, electrons):
            break
        electrons = update
    else:
        raise RuntimeError("depletion boundary did not settle")
    return x, hy, grid, electrons


def axis_gradient(solution):
    _, hy, grid, _ = solution
    return hy * (np.arange(NY) + 0.5), np.diff(grid[0, :NY + 1]) / hy


def ionization(solution, wall):
    """Rough estimate of the ionization integral down axis or wall.

    Rounded room-temperature 4H-SiC hole parameters: prefactor 3.5e8 /cm
    (the vertical value, used for both directions),
    critical fields 16 MV/cm (lateral) and 25 MV/cm (vertical).
    The tapered device's wall value is not an upper bound: this mesh does not
    resolve the high field at the sharp drain edge.
    """
    x, hy, grid, _ = solution
    if wall:
        pair = grid[N_MESA - 1:N_MESA + 1, :NY + 1]
        up = np.diff(pair, axis=1).mean(axis=0) / hy
        side_nodes = (pair[1] - pair[0]) / (x[N_MESA] - x[N_MESA - 1])
        side = 0.5 * (side_nodes[1:] + side_nodes[:-1])
    else:
        up, side = np.diff(grid[0, :NY + 1]) / hy, 0.0
    strength = np.hypot(side / 1600.0, up / 2500.0) + 1e-9
    return float(np.sum(3.5e4 * np.exp(-1 / strength)) * hy)


# Long mesas: compare an interior point with the derived solution
print("Long-mesa tests (20 um), 30% of the way down:")
long_length = 20.0
for gradient, fraction, eps_v in [(100.0, 0.0, 10.0), (50.0, 0.0, 10.0),
                                  (100.0, -0.1, 10.0), (100.0, 0.0, 15.0)]:
    sheet = fraction * RHO * HALF_MESA
    slope, offset, top_v = design(gradient, long_length, sheet)
    sol = solve_cell(long_length, slope, top_v, sheet=sheet,
                     eps_vertical=eps_v, device=False)
    depth, found = axis_gradient(sol)
    local = float(np.interp(0.3 * long_length, depth, found))
    row = round(0.3 * NY)
    centre, wall_v = sol[2][0, row], sol[2][N_MESA, row]
    drop = centre - wall_v
    thickness = TOP_OXIDE + slope * row * sol[1]
    oxide_field = wall_v / thickness
    expected_oxide = (RHO * HALF_MESA + sheet) / EPS_OXIDE
    assert abs(local / gradient - 1) < 0.01
    assert abs(drop / (RHO * HALF_MESA**2 / (2 * EPS_LATERAL)) - 1) < 0.02
    assert abs(oxide_field / expected_oxide - 1) < 0.01
    print(f" target {gradient/100:.2f}, wall charge {fraction:+.1f} qNa, "
          f"eps_v {eps_v:.0f}: found {local/100:.4f} MV/cm")

# Worked device
slope, offset, drain_v = design(GRADIENT, LENGTH)
t_end = TOP_OXIDE + slope * LENGTH
oxide_lateral = RHO * HALF_MESA / EPS_OXIDE
oxide_total = np.hypot(oxide_lateral, GRADIENT)
print(f"Donor density: {DONORS_CM3:.1e} cm^-3")
print(f"Mesa half-width: {HALF_MESA:.2f} um; drift length: {LENGTH:.1f} um")
print(f"Relative permittivity: mesa lateral {EPS_LATERAL}, "
      f"vertical {EPS_VERTICAL}, oxide {EPS_OXIDE}")
print(f"Target gradient F: {GRADIENT/100:.2f} MV/cm")
print(f"Half-mesa charge qNa: "
      f"{const.e*DONORS_CM3*HALF_MESA*1e-4*1e6:.4f} uC/cm2")
print(f"Oxide slope s: {slope:.4f} um/um")
print(f"Plate angle from vertical: {np.degrees(np.arctan(slope)):.2f} deg")
print(f"Perpendicular/horizontal thickness: {1/np.hypot(1, slope):.4f}")
for y in (0.0, 2.0, 4.0, 6.0):
    print(f"Oxide thickness at y = {y:.0f} um: {TOP_OXIDE+slope*y:.3f} um")
print(f"Axis-to-wall potential drop: "
      f"{RHO*HALF_MESA**2/(2*EPS_LATERAL):.2f} V")
print(f"Axis offset phi0: {offset:.2f} V")
print(f"Design drain voltage: {drain_v:.1f} V")
print(f"Lateral field at mesa wall: "
      f"{RHO*HALF_MESA/EPS_LATERAL/100:.3f} MV/cm")
print(f"Oxide field: lateral {oxide_lateral/100:.3f}, "
      f"total {oxide_total/100:.3f} MV/cm")
print(f"Field change over drift length without plates: "
      f"{RHO*LENGTH/EPS_VERTICAL/100:.2f} MV/cm")
print(f"Mesa share of cell width: "
      f"{100*HALF_MESA/(HALF_MESA+t_end+HALF_PLATE):.1f} %")

cases = {
    "tapered": solve_cell(LENGTH, slope, drain_v),
    "uniform": solve_cell(LENGTH, slope, drain_v, uniform=True),
    "N -10%": solve_cell(LENGTH, slope, drain_v, rho=0.9 * RHO),
    "N +10%": solve_cell(LENGTH, slope, drain_v, rho=1.1 * RHO),
    "wall +Q": solve_cell(LENGTH, slope, drain_v, sheet=WALL_SHEET),
}
sample = np.array([0.5, 1.0, 2.0, 3.0, 4.0, 5.0, 5.7])
print(f"Uniform-oxide comparison thickness: {t_end:.3f} um")
print(f"Wall charge in last case: {WALL_CHARGE_CM2:.1e} q/cm2 "
      f"= {WALL_SHEET/(RHO*HALF_MESA):.3f} qNa")
print("Axis gradient (MV/cm) at y (um) = " + " ".join(f"{v:.1f}" for v in sample))
peak, spread, at_depth = {}, {}, {}
for name, sol in cases.items():
    depth, found = axis_gradient(sol)
    middle = found[(depth >= 0.3 * LENGTH) & (depth <= 0.7 * LENGTH)]
    peak[name] = found.max()
    spread[name] = (middle.max() - middle.min()) / middle.mean()
    at_depth[name] = np.interp(sample, depth, found)
    if name == "tapered":
        deviation = np.max(np.abs(middle / GRADIENT - 1))
    print(f" {name:8s}" + " ".join(f"{v/100:.3f}" for v in at_depth[name]))
print("Case: axis peak (MV/cm), spread over middle 40% (%), electrons on axis (um)")
for name, sol in cases.items():
    neutral = np.count_nonzero(sol[3][0, :NY]) * sol[1]
    print(f" {name:8s} {peak[name]/100:.3f}, {100*spread[name]:.1f}, {neutral:.2f}")
print(f"Tapered, largest error over middle 40%: {100*deviation:.1f} %")
assert deviation < 0.20
assert spread["uniform"] > 2 * spread["tapered"]
assert peak["uniform"] > peak["tapered"]
# Charge errors at fixed voltage move the gradient between the two ends
assert at_depth["N -10%"][2] < at_depth["tapered"][2] < at_depth["N +10%"][2]
assert at_depth["N -10%"][-1] > at_depth["tapered"][-1] > at_depth["N +10%"][-1]

# Sizes of neglected effects
print("Rough ionization integral (wall value below 1 does not rule out avalanche):")
for name in ("tapered", "uniform"):
    print(f" {name}: axis {ionization(cases[name], False):.2e}, "
          f"wall {ionization(cases[name], True):.2e}")
assert ionization(cases["tapered"], False) < 1
barrier_ev, mass_ratio = 3.1, 0.42
barrier = barrier_ev * const.e
mass = mass_ratio * const.m_e
print(f"Tunnelling inputs: barrier {barrier_ev} eV, oxide mass {mass_ratio} m_e")
for factor in (1, 2):
    field = factor * oxide_total * 1e6
    prefactor = const.e**3 * field**2 / (8 * np.pi * const.h * mass_ratio * barrier)
    exponent = (4 * np.sqrt(2 * mass) * barrier**1.5
                / (3 * const.e * const.hbar * field))
    log_current = np.log10(prefactor * 1e-4) - exponent / np.log(10)
    print(f" log10 of tunnel current (A/cm2) at {factor} x oxide field: "
          f"{log_current:.1f}")
temperature = 450.0
debye = np.sqrt(EPS_LATERAL * const.epsilon_0 * const.k * temperature
                / (const.e**2 * DONORS_CM3 * 1e6))
print(f"Debye length at {temperature:.0f} K: {debye*1e9:.1f} nm")
print("OK")
```

Printed output:

```
Long-mesa tests (20 um), 30% of the way down:
 target 1.00, wall charge +0.0 qNa, eps_v 10: found 1.0042 MV/cm
 target 0.50, wall charge +0.0 qNa, eps_v 10: found 0.5011 MV/cm
 target 1.00, wall charge -0.1 qNa, eps_v 10: found 1.0048 MV/cm
 target 1.00, wall charge +0.0 qNa, eps_v 15: found 1.0063 MV/cm
Donor density: 1.0e+17 cm^-3
Mesa half-width: 0.50 um; drift length: 6.0 um
Relative permittivity: mesa lateral 9.7, vertical 10.0, oxide 3.9
Target gradient F: 1.00 MV/cm
Half-mesa charge qNa: 0.8011 uC/cm2
Oxide slope s: 0.4311 um/um
Plate angle from vertical: 23.32 deg
Perpendicular/horizontal thickness: 0.9183
Oxide thickness at y = 0 um: 0.100 um
Oxide thickness at y = 2 um: 0.962 um
Oxide thickness at y = 4 um: 1.824 um
Oxide thickness at y = 6 um: 2.686 um
Axis-to-wall potential drop: 23.32 V
Axis offset phi0: 46.52 V
Design drain voltage: 646.5 V
Lateral field at mesa wall: 0.933 MV/cm
Oxide field: lateral 2.320, total 2.526 MV/cm
Field change over drift length without plates: 10.86 MV/cm
Mesa share of cell width: 14.3 %
Uniform-oxide comparison thickness: 2.686 um
Wall charge in last case: 5.0e+11 q/cm2 = 0.100 qNa
Axis gradient (MV/cm) at y (um) = 0.5 1.0 2.0 3.0 4.0 5.0 5.7
 tapered 1.287 1.122 1.035 1.013 1.009 1.034 1.012
 uniform 2.293 1.812 1.198 0.833 0.618 0.499 0.365
 N -10%  1.174 1.034 0.978 0.993 1.039 1.137 1.200
 N +10%  1.399 1.211 1.092 1.033 0.980 0.932 0.823
 wall +Q 1.386 1.206 1.091 1.034 0.982 0.936 0.842
Case: axis peak (MV/cm), spread over middle 40% (%), electrons on axis (um)
 tapered  1.766, 3.3, 0.00
 uniform  2.950, 78.7, 0.00
 N -10%   1.603, 7.2, 0.00
 N +10%   1.930, 12.8, 0.00
 wall +Q  1.879, 12.5, 0.00
Tapered, largest error over middle 40%: 4.2 %
Rough ionization integral (wall value below 1 does not rule out avalanche):
 tapered: axis 3.02e-03, wall 2.09e-01
 uniform: axis 1.69e+00, wall 1.01e+00
Tunnelling inputs: barrier 3.1 eV, oxide mass 0.42 m_e
 log10 of tunnel current (A/cm2) at 1 x oxide field: -34.7
 log10 of tunnel current (A/cm2) at 2 x oxide field: -13.3
Debye length at 450 K: 14.4 nm
OK
```
